**Linear electro-optic effect in GaAs: principal indices and neglected effects**

For a static field \(E\) along [001], the principal indices of GaAs are \(n-\Delta n\) along [110], \(n+\Delta n\) along \([1\bar10]\) and \(n\) along [001], with \(\Delta n=n^3r_{41}E/2\). Here \(n\) is the index without field and \(r_{41}\) the linear electro-optic coefficient. The program averages a random tensor over the 24 operations of the zincblende point group and asserts that one independent coefficient remains. It asserts that the index formula agrees with direct diagonalization, that the largest change over random field directions stays within the derived bounds, and that a plane-wave eigenproblem gives the phase change \(\pi\) at the derived length. It also asserts the form of the strain contribution, the quadratic edge effect against a Kramers–Kronig integral of the Airy-function spectrum, a tunnelling exponent against quadrature, and the free-carrier index change against the unexpanded square root. For \(n=3.4\), \(r_{41}=1.4\) pm/V and \(E=10\) V/µm the output shows \(\Delta n=2.75\times10^{-4}\) and a length of 2.82 mm at 1550 nm. With rough material values and an isotropic band model, the quadratic effect raises the index by 3% of \(\Delta n\) for every polarization, so it cancels in the phase difference between two polarizations. A warming of 1.1 K shifts the index by as much as the field does.

## Check in Python

```python
# Linear electro-optic (Pockels) effect in GaAs, static field along [001].
# Result under test: the principal indices are n - dn along [110],
# n + dn along [1-10] and n along [001], with dn = n^3 r41 E / 2.
#   n    index without field        r41  electro-optic coefficient (m/V)
#   E    static field (V/m)         B    inverse relative permittivity tensor
# The size of neglected effects is estimated with rough typical GaAs values.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.special import airy

n = 3.4
r41 = 1.4e-12
field = 10.0e6
wavelength = 1550e-9
layer = 1.0e-6
rng = np.random.default_rng(4)

# ---- Symmetry: average a random tensor over the zincblende point group
pattern = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    pattern[p] = 1.0
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(1, 0, 2)
average = np.zeros((3, 3, 3))
count = 0
for p in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            op = np.zeros((3, 3))
            for row in range(3):
                op[row, p[row]] = signs[row]
            average += np.einsum('ia,jb,kc,abc->ijk', op, op, op, raw)
            count += 1
average /= count
assert count == 24 and abs(average[0, 1, 2]) > 1e-3
assert np.allclose(average, average[0, 1, 2] * pattern, atol=1e-12)


def impermeability(direction):
    unit = np.array(direction, float)
    unit /= np.linalg.norm(unit)
    return np.eye(3) / n**2 + r41 * field * pattern @ unit


# ---- Principal indices by diagonalization against the derived formula
b_shift = r41 * field
dn = 0.5 * n**3 * b_shift
second_order = 3 / 8 * n**5 * b_shift**2
values, axes = np.linalg.eigh(impermeability([0, 0, 1]))
indices = 1 / np.sqrt(values)            # order: largest index first
changes = indices - n
assert np.allclose(changes, [dn, 0, -dn], atol=2 * second_order)
assert abs((changes[0] + changes[2]) / 2 / second_order - 1) < 1e-3
assert abs(abs(axes[:, 0] @ np.array([1, -1, 0])) / np.sqrt(2) - 1) < 1e-9
assert abs(abs(axes[:, 2] @ np.array([1, 1, 0])) / np.sqrt(2) - 1) < 1e-9

# ---- Other field directions: cubic equation and bounds
largest = []
for _ in range(4000):
    e = rng.normal(size=3)
    e /= np.linalg.norm(e)
    lam = np.linalg.eigvalsh(pattern @ e)
    assert np.max(np.abs(lam**3 - lam - 2 * np.prod(e))) < 1e-12
    largest.append(np.max(np.abs(lam)))
assert min(largest) > 1 - 1e-12 and min(largest) < 1.01
assert max(largest) < 2 / np.sqrt(3) + 1e-12
assert max(largest) > 2 / np.sqrt(3) - 0.01
in_plane = np.linalg.eigvalsh(pattern @ np.array([0.6, 0.8, 0.0]))
assert np.allclose(in_plane, [-1, 0, 1], atol=1e-12)
n_111 = 1 / np.sqrt(np.linalg.eigvalsh(impermeability([1, 1, 1])))
dn_111 = np.max(np.abs(n_111 - n))
assert abs(dn_111 / dn - 2 / np.sqrt(3)) < 1e-3

# ---- Plane waves along [110]: Maxwell eigenproblem, then half-wave length
s = np.array([1, 1, 0]) / np.sqrt(2)
permittivity = np.linalg.inv(impermeability([0, 0, 1]))
inv_n2, waves = eigh(np.eye(3) - np.outer(s, s), permittivity)
n_tm, n_te = 1 / np.sqrt(inv_n2[2]), 1 / np.sqrt(inv_n2[1])
tm = waves[:, 2] / np.linalg.norm(waves[:, 2])
te = waves[:, 1] / np.linalg.norm(waves[:, 1])
assert abs(abs(tm[2]) - 1) < 1e-8
assert abs(abs(te[0] - te[1]) / np.sqrt(2) - 1) < 1e-8
half_wave = wavelength / (2 * dn)
phase = 2 * np.pi * (n_te - n_tm) * half_wave / wavelength
assert abs(phase / np.pi - 1) < 1e-3

# ---- Strain part of the free-crystal coefficient (rough constants)
d14, p44 = 2.7e-12, -0.07
p11, p12 = rng.normal(size=2)            # must drop out of the result
eye = np.eye(3)
photo = (p12 * np.einsum('ij,kl->ijkl', eye, eye)
         + p44 * (np.einsum('ik,jl->ijkl', eye, eye)
                  + np.einsum('il,jk->ijkl', eye, eye)))
for a in range(3):
    photo[a, a, a, a] += p11 - p12 - 2 * p44
strain = 0.5 * d14 * field * pattern[:, :, 2]
b_strain = np.einsum('ijkl,kl->ij', photo, strain)
assert np.allclose(b_strain, p44 * d14 * field * pattern[:, :, 2],
                   atol=1e-15)
strain_share = abs(b_strain[0, 1]) / b_shift

# ---- Quadratic electrorefraction; energies in eV, lengths in nm
gap, m_el, m_lh = 1.42, 0.067, 0.08
m_red = m_el * m_lh / (m_el + m_lh)
hbar2_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
hbar_c = const.hbar * const.c / const.e * 1e9
photon = 2 * np.pi * hbar_c / (wavelength * 1e9)
force = field * 1e-9
edge_alpha_cm, edge_above = 1.0e4, 0.05
edge_a = (n * hbar_c * edge_alpha_cm * 1e-7 * (gap + edge_above)
          / np.sqrt(edge_above))
w3 = force**2 * hbar2_m0 / (8 * m_red)
d_eps = edge_a * w3 / (8 * photon**2) * (
    (gap - photon)**-2.5 + (gap + photon)**-2.5 - 2 * gap**-2.5)
dn_quadratic = d_eps / (2 * n)


def kernel(energy):
    return 1 / (energy * (energy**2 - photon**2))


theta = (4 * w3)**(1 / 3)
x_top = 400.0
x = np.linspace(-8.0, x_top, 300001)
ai, aip, _, _ = airy(-x)
smeared = np.pi * np.sqrt(theta) * (aip**2 + x * ai**2)
with_field = simpson(smeared * kernel(gap + theta * x),
                     dx=theta * (x[1] - x[0]))
root = np.linspace(0, np.sqrt(theta * x_top), 100001)
without = simpson(2 * root**2 * kernel(gap + root**2), dx=root[1] - root[0])
d_eps_numeric = edge_a * 2 / np.pi * (with_field - without)
# next order in the field is below one part in a thousand here
assert abs(d_eps_numeric / d_eps - 1) < 5e-3

# ---- Interband tunnelling exponent, two-band decay constant
tunnel = np.pi * np.sqrt(m_red / hbar2_m0) * gap**1.5 / (2 * force)


def decay(energy):
    return np.sqrt(m_red / (gap * hbar2_m0)
                   * max(gap**2 - 4 * energy**2, 0.0))


tunnel_numeric = 2 * quad(decay, -gap / 2, gap / 2)[0] / force
assert abs(tunnel_numeric / tunnel - 1) < 1e-6

# ---- Residual doping: free-carrier part (no band filling), field variation
doping_cm3, eps_static = 1.0e15, 12.9
density = doping_cm3 * 1e6
omega = 2 * np.pi * const.c / wavelength
plasma_sq = density * const.e**2 / (const.epsilon_0 * m_el * const.m_e)
dn_carrier = -plasma_sq / (2 * n * omega**2)
carrier_direct = np.sqrt(n**2 - plasma_sq / omega**2) - n
assert abs(carrier_direct / dn_carrier - 1) < 1e-5
field_drop = const.e * density * layer / (eps_static * const.epsilon_0)

# ---- Breakdown and temperature (rough typical values)
breakdown_mv_cm = 0.4
dn_dt = 2.5e-4
field_mv_cm = field * 1e-8

print(f"index without field n = {n:.1f}")
print(f"r41 = {r41*1e12:.1f} pm/V")
print(f"field = {field*1e-6:.1f} V/um = {field_mv_cm:.2f} MV/cm")
print(f"n cubed = {n**3:.3f}")
print(f"r41 E = {b_shift:.3e} (dimensionless)")
print(f"1/n^2 = {1/n**2:.6f}")
print(f"index change dn = n^3 r41 E/2 = {dn:.4e}")
print(f"exact change along [1-10] = {changes[0]:+.5e}")
print(f"exact change along [110]  = {changes[2]:+.5e}")
print(f"principal index along [1-10] = {indices[0]:.6f}")
print(f"principal index along [001]  = {indices[1]:.6f}")
print(f"principal index along [110]  = {indices[2]:.6f}")
print(f"difference of shifted indices = {indices[0]-indices[2]:.4e}")
print(f"second-order term = {second_order:.2e}")
print(f"second-order term / dn = {second_order/dn:.2e}")
print(f"largest change, field along [111] = {dn_111:.4e}")
print(f"ratio [111] to [001] = {dn_111/dn:.4f}")
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"photon energy = {photon:.3f} eV")
print(f"intrinsic layer = {layer*1e6:.1f} um")
print(f"voltage across layer = {field*layer:.1f} V")
print(f"length for phase pi, light along [110] = {half_wave*1e3:.3f} mm")
print(f"voltage times length = {field*layer*half_wave*1e3:.1f} V mm")
print(f"rough breakdown field = {breakdown_mv_cm:.1f} MV/cm")
print(f"field / breakdown field = {field_mv_cm/breakdown_mv_cm:.2f}")
print(f"rough d14 = {d14*1e12:.1f} pm/V, rough p44 = {p44:.2f}")
print(f"shear strain d14 E = {d14*field:.1e}")
print(f"strain part / r41 E, magnitude = {strain_share:.2f}")
print(f"rough dn/dT = {dn_dt:.1e} per K")
print(f"warming that shifts index by dn = {dn/dn_dt:.1f} K")
print(f"rough gap = {gap:.2f} eV")
print(f"rough masses: electron {m_el:.3f}, light hole {m_lh:.2f} m0")
print(f"reduced mass = {m_red:.4f} m0")
print(f"rough edge absorption = {edge_alpha_cm:.0e} per cm")
print(f"taken at {edge_above*1e3:.0f} meV above the gap")
print(f"edge strength A = {edge_a:.2f} eV^1.5")
print(f"W = (eF)^2 hbar^2/(8 m_r) = {w3:.2e} eV^3")
print(f"quadratic change of permittivity, formula = {d_eps:.3e}")
print(f"same, Kramers-Kronig integral = {d_eps_numeric:.3e}")
print(f"quadratic index change = {dn_quadratic:.1e}")
print(f"quadratic change / dn = {dn_quadratic/dn:.3f}")
print(f"tunnelling exponent = {tunnel:.0f}")
print(f"residual doping = {doping_cm3:.0e} per cm3")
print(f"free-carrier part of its index change = {dn_carrier:.1e}")
print(f"free-carrier part / dn, magnitude = {abs(dn_carrier)/dn:.3f}")
print(f"rough static permittivity = {eps_static:.1f}")
print(f"field variation across layer = {field_drop*1e-6:.2f} V/um")
print(f"field variation / field = {field_drop/field:.2f}")
print("all good")
```

It prints:

```
index without field n = 3.4
r41 = 1.4 pm/V
field = 10.0 V/um = 0.10 MV/cm
n cubed = 39.304
r41 E = 1.400e-05 (dimensionless)
1/n^2 = 0.086505
index change dn = n^3 r41 E/2 = 2.7513e-04
exact change along [1-10] = +2.75161e-04
exact change along [110]  = -2.75095e-04
principal index along [1-10] = 3.400275
principal index along [001]  = 3.400000
principal index along [110]  = 3.399725
difference of shifted indices = 5.5026e-04
second-order term = 3.34e-08
second-order term / dn = 1.21e-04
largest change, field along [111] = 3.1765e-04
ratio [111] to [001] = 1.1545
wavelength = 1550 nm
photon energy = 0.800 eV
intrinsic layer = 1.0 um
voltage across layer = 10.0 V
length for phase pi, light along [110] = 2.817 mm
voltage times length = 28.2 V mm
rough breakdown field = 0.4 MV/cm
field / breakdown field = 0.25
rough d14 = 2.7 pm/V, rough p44 = -0.07
shear strain d14 E = 2.7e-05
strain part / r41 E, magnitude = 0.13
rough dn/dT = 2.5e-04 per K
warming that shifts index by dn = 1.1 K
rough gap = 1.42 eV
rough masses: electron 0.067, light hole 0.08 m0
reduced mass = 0.0365 m0
rough edge absorption = 1e+04 per cm
taken at 50 meV above the gap
edge strength A = 4.41 eV^1.5
W = (eF)^2 hbar^2/(8 m_r) = 2.61e-05 eV^3
quadratic change of permittivity, formula = 5.867e-05
same, Kramers-Kronig integral = 5.872e-05
quadratic index change = 8.6e-06
quadratic change / dn = 0.031
tunnelling exponent = 184
residual doping = 1e+15 per cm3
free-carrier part of its index change = -4.7e-06
free-carrier part / dn, magnitude = 0.017
rough static permittivity = 12.9
field variation across layer = 1.40 V/um
field variation / field = 0.14
all good
```
